# Does unchanged wafer curvature mean a stress-free dielectric stack?: a program that tests the result

```python
"""
Result under test: zero change of wafer curvature means zero net film force,
not zero stress in each film. Opposed films still store elastic energy.
Symbols: E Young modulus, nu Poisson ratio, M biaxial modulus,
sigma film stress (tension positive), h thickness, F = sigma*h,
kappa curvature (positive when concave on the film side),
bow = edge height minus centre height, G = energy released per crack area.
All calculations use SI units; printed units are given on each line.
Material values are rough typical inputs, not measured results.
"""
import numpy as np
from scipy.optimize import minimize


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Wafer and film inputs; the barrier lies below the low-k film.
wafer_h, wafer_R = 775e-6, 0.150
c11, c12 = 165.7e9, 63.9e9
names = ["SiCN barrier", "SiCOH low-k"]
h = np.array([100e-9, 500e-9])
E = np.array([120e9, 8e9])
nu = np.array([0.25, 0.25])
sigma = np.array([-300e6, 60e6])
alpha = np.array([4.0e-6, 12.0e-6])
alpha_si = 2.6e-6
heating = 100.0
toughness = 3.0
bow_resolution = 1e-6

M = E / (1 - nu)
M_si = c11 + c12 - 2 * c12**2 / c11
F = sigma * h

# Moduli and energy density from three-dimensional Hooke's law.
C_si = np.full((3, 3), c12) + np.eye(3) * (c11 - c12)
S_si = np.linalg.inv(C_si)
assert close(1 / (S_si[0, 0] + S_si[0, 1]), M_si, 1e-10)
for i in range(2):
    S = (np.eye(3) * (1 + nu[i]) - nu[i] * np.ones((3, 3))) / E[i]
    stress = np.array([sigma[i], sigma[i], 0.0])
    strain = S @ stress
    assert close(stress[0] / strain[0], M[i], 1e-10)
    assert close(0.5 * stress @ strain, sigma[i]**2 / M[i], 1e-10)

gauss_x, gauss_w = np.polynomial.legendre.leggauss(4)


def laminate(film_stress, present=(0, 1), dT=0.0):
    """Minimize elastic energy over midplane strain and curvature."""
    thick = [wafer_h] + [h[i] for i in present]
    modulus = [M_si] + [M[i] for i in present]
    free = [alpha_si * dT]
    free += [-film_stress[i] / M[i] + alpha[i] * dT for i in present]
    bottom = -wafer_h / 2
    z, weight, natural, owner = [], [], [], []
    for j, t in enumerate(thick):
        z.extend(bottom + t * (gauss_x + 1) / 2)
        weight.extend(modulus[j] * t * gauss_w / 2)
        natural.extend([free[j]] * len(gauss_x))
        owner.extend([j] * len(gauss_x))
        bottom += t
    z, weight = np.array(z), np.array(weight)
    natural, owner = np.array(natural), np.array(owner)
    basis = np.column_stack([np.ones(len(z)), -z / wafer_h])
    matrix = basis.T @ (weight[:, None] * basis)
    unknown = np.linalg.solve(matrix, basis.T @ (weight * natural))
    elastic = basis @ unknown - natural
    energy = np.array([np.sum((weight * elastic**2)[owner == j])
                       for j in range(len(thick))])
    return unknown[1] / wafer_h, energy


def stoney(force):
    return 6 * force / (M_si * wafer_h**2)


def bow(curvature):
    return curvature * wafer_R**2 / 2


# Curvature of each film alone, and bow from the exact circular arc.
stoney_errors = []
for i in range(2):
    k_full, _ = laminate(sigma, (i,))
    k_thin = stoney(F[i])
    stoney_errors.append(abs(k_thin / k_full - 1))
    assert close(k_full, k_thin, 3e-3)
    radius = 1 / abs(k_thin)
    arc_height = radius - np.sqrt(radius**2 - wafer_R**2)
    assert close(arc_height, abs(bow(k_thin)), 1e-5)

# The finished stack is almost flat but stores energy.
k_barrier, energy_barrier = laminate(sigma, (0,))
k_stack, energy_stack = laminate(sigma)
U = F**2 / (M * h)
assert abs(F.sum()) < 1e-10 * abs(F[0])
assert abs(k_stack) < 3e-3 * abs(k_barrier)
assert np.allclose(energy_stack[1:], U, rtol=1e-3)
U_wafer_single = 4 * F[0]**2 / (M_si * wafer_h)
assert close(energy_barrier[0], U_wafer_single, 1e-2)

# The small remaining bow comes from the different heights of the films.
film_z = wafer_h / 2 + np.array([h[0] / 2, h[0] + h[1] / 2])
k_height = 12 * np.sum(F * film_z) / (M_si * wafer_h**3)
assert close(k_stack, k_height, 1e-2)

# Curvature steps recover the separate stresses.
steps = np.array([k_barrier, k_stack - k_barrier])
recovered = steps * M_si * wafer_h**2 / (6 * h)
assert np.allclose(recovered, sigma, rtol=5e-3)

# Different stress levels give nearly the same flat wafer.
scales = [0.0, 1.0, 2.0]
scaled_results = [laminate(s * sigma) for s in scales]
for s, (k, energy) in zip(scales, scaled_results):
    assert abs(bow(k)) < 0.05e-6
    assert abs(energy.sum() - s**2 * U.sum()) < 2e-3 * U.sum()

# Heating changes the two film forces by different amounts.
thermal_stress = -M * (alpha - alpha_si) * heating
thermal_force = thermal_stress * h
k_hot, _ = laminate(sigma, dT=heating)
assert close(k_hot - k_stack, stoney(thermal_force.sum()), 5e-3)


def detached_strip(indices):
    """Relax one in-plane direction; hold the other strain fixed."""
    total_h = sum(h[i] for i in indices)
    points, bottom = [], 0.0
    for i in indices:
        S2 = np.array([[1, -nu[i]], [-nu[i], 1]]) / E[i]
        Q = np.linalg.inv(S2)
        initial = S2 @ np.array([sigma[i], sigma[i]])
        for x, w in zip(gauss_x, gauss_w):
            position = (bottom + h[i] * (x + 1) / 2) / total_h
            points.append((position, h[i] * w / 2, Q, initial))
        bottom += h[i]

    def energy(change):
        total = 0.0
        for position, weight, Q, initial in points:
            extra = 0.01 * (change[0] + change[1] * position)
            e = initial + np.array([extra, 0.0])
            total += weight * 0.5 * e @ Q @ e
        return total

    start = energy(np.zeros(2))
    fit = minimize(lambda x: energy(x) / start, np.zeros(2),
                   method="BFGS")
    released = start - energy(fit.x)
    strain_slope = 0.01 * fit.x[1] / total_h
    return released, strain_slope


# Peeling of the top film alone.
E_plane = E / (1 - nu**2)
G_top = sigma[1]**2 * h[1] / (2 * E_plane[1])
G_top_numeric, _ = detached_strip([1])
assert close(G_top_numeric, G_top, 1e-4)

# Peeling of the full stack, whose net force is zero.
centres = np.array([h[0] / 2, h[0] + h[1] / 2])
stretch = E_plane * h
neutral = np.sum(stretch * centres) / np.sum(stretch)
D = np.sum(E_plane * h**3 / 12 + stretch * (centres - neutral)**2)
couple = F[1] * h.sum() / 2
G_stack = couple**2 / (2 * D)
curl_radius = D / couple
G_stack_numeric, slope = detached_strip([0, 1])
assert close(G_stack_numeric, G_stack, 1e-4)
assert close(-slope, 1 / curl_radius, 1e-3)
assert slope < 0  # the top shortens more, so the strip curls upward

# Limits set by bow resolution and by small-deflection theory.
hidden_force = 2 * bow_resolution * M_si * wafer_h**2 / (6 * wafer_R**2)
assert close(bow(stoney(hidden_force)), bow_resolution, 1e-10)
deflection_scale = (bow(stoney(F[0])) / wafer_h)**2
assert deflection_scale < 0.01

print("INPUTS (rough typical material values)")
print(f"Wafer thickness: {wafer_h*1e6:.0f} um")
print(f"Wafer radius: {wafer_R*1e3:.0f} mm")
print(f"Silicon c11, c12: {c11/1e9:.1f}, {c12/1e9:.1f} GPa")
print(f"Silicon expansion: {alpha_si*1e6:.1f} ppm/K")
for i in range(2):
    print(f"{names[i]} thickness: {h[i]*1e9:.0f} nm")
    print(f"{names[i]} stress: {sigma[i]/1e6:+.0f} MPa")
    print(f"{names[i]} E: {E[i]/1e9:.0f} GPa; nu: {nu[i]:.2f}")
    print(f"{names[i]} expansion: {alpha[i]*1e6:.1f} ppm/K")
print(f"Rough toughness for comparison: {toughness:.1f} J/m2")
print("CURVATURE AND STORED ENERGY")
print(f"Silicon biaxial modulus: {M_si/1e9:.1f} GPa")
for i in range(2):
    print(f"{names[i]} biaxial modulus: {M[i]/1e9:.2f} GPa")
    print(f"{names[i]} force: {F[i]:+.1f} N/m")
    print(f"{names[i]} curvature alone: {stoney(F[i]):+.3e} 1/m")
    print(f"{names[i]} bow alone: {bow(stoney(F[i]))*1e6:+.2f} um")
    print(f"{names[i]} stored energy: {U[i]:.4f} J/m2")
print(f"Total film energy: {U.sum():.4f} J/m2")
print(f"Wafer energy, barrier only: {U_wafer_single:.2e} J/m2")
for s, (k, energy) in zip(scales, scaled_results):
    print(f"Stress scale {s:.0f}: bow {bow(k)*1e6:+.4f} um, "
          f"energy {energy.sum():.4f} J/m2")
print("Stresses recovered from curvature steps: "
      f"{recovered[0]/1e6:+.2f}, {recovered[1]/1e6:+.2f} MPa")
print("ENERGY RELEASED BY PEELING")
print(f"Top film alone: {G_top:.4f} J/m2")
print(f"Top film / toughness: {G_top/toughness:.4f}")
print(f"Couple in full stack: {couple:.2e} N")
print(f"Neutral axis above stack bottom: {neutral*1e9:.1f} nm")
print(f"Stack bending stiffness: {D:.3e} N m")
print(f"Full stack: {G_stack:.4f} J/m2")
print(f"Full stack / toughness: {G_stack/toughness:.4f}")
print(f"Curl radius of full stack: {curl_radius*1e6:.1f} um")
print("HEATING AND NEGLECTED EFFECTS")
print(f"Temperature rise: {heating:.0f} K")
print("Thermal stress changes, barrier and low-k: "
      f"{thermal_stress[0]/1e6:+.2f}, {thermal_stress[1]/1e6:+.2f} MPa")
print(f"Net thermal force change: {thermal_force.sum():+.2f} N/m")
print(f"Bow after heating: {bow(k_hot)*1e6:+.2f} um")
print(f"Largest thin-film formula error: {max(stoney_errors)*100:.3f} %")
print(f"Large-deflection scale: {deflection_scale:.2e} (no unit)")
print(f"Assumed bow resolution: {bow_resolution*1e6:.1f} um")
print(f"Net force hidden by resolution: {hidden_force:.2f} N/m")
print(f"Equivalent low-k stress: {hidden_force/h[1]/1e6:.2f} MPa")
print("PASS")
```

Printed output:

```
INPUTS (rough typical material values)
Wafer thickness: 775 um
Wafer radius: 150 mm
Silicon c11, c12: 165.7, 63.9 GPa
Silicon expansion: 2.6 ppm/K
SiCN barrier thickness: 100 nm
SiCN barrier stress: -300 MPa
SiCN barrier E: 120 GPa; nu: 0.25
SiCN barrier expansion: 4.0 ppm/K
SiCOH low-k thickness: 500 nm
SiCOH low-k stress: +60 MPa
SiCOH low-k E: 8 GPa; nu: 0.25
SiCOH low-k expansion: 12.0 ppm/K
Rough toughness for comparison: 3.0 J/m2
CURVATURE AND STORED ENERGY
Silicon biaxial modulus: 180.3 GPa
SiCN barrier biaxial modulus: 160.00 GPa
SiCN barrier force: -30.0 N/m
SiCN barrier curvature alone: -1.662e-03 1/m
SiCN barrier bow alone: -18.70 um
SiCN barrier stored energy: 0.0563 J/m2
SiCOH low-k biaxial modulus: 10.67 GPa
SiCOH low-k force: +30.0 N/m
SiCOH low-k curvature alone: +1.662e-03 1/m
SiCOH low-k bow alone: +18.70 um
SiCOH low-k stored energy: 0.1688 J/m2
Total film energy: 0.2250 J/m2
Wafer energy, barrier only: 2.58e-05 J/m2
Stress scale 0: bow +0.0000 um, energy 0.0000 J/m2
Stress scale 1: bow +0.0145 um, energy 0.2250 J/m2
Stress scale 2: bow +0.0289 um, energy 0.9000 J/m2
Stresses recovered from curvature steps: -299.90, +60.03 MPa
ENERGY RELEASED BY PEELING
Top film alone: 0.1055 J/m2
Top film / toughness: 0.0352
Couple in full stack: 9.00e-06 N
Neutral axis above stack bottom: 125.0 nm
Stack bending stiffness: 3.876e-10 N m
Full stack: 0.1045 J/m2
Full stack / toughness: 0.0348
Curl radius of full stack: 43.1 um
HEATING AND NEGLECTED EFFECTS
Temperature rise: 100 K
Thermal stress changes, barrier and low-k: -22.40, -10.03 MPa
Net thermal force change: -7.25 N/m
Bow after heating: -4.51 um
Largest thin-film formula error: 0.049 %
Large-deflection scale: 5.82e-04 (no unit)
Assumed bow resolution: 1.0 um
Net force hidden by resolution: 1.60 N/m
Equivalent low-k stress: 3.21 MPa
PASS
```
